# Direct Spin Current from Absorbed Microwave Power: Limit and First Correction: test program

```python
"""
Result under test: a magnet in steady circular precession that absorbs power P
at angular frequency omega can send into a metal a direct spin current of at most
    I_s = 2 e P / (hbar omega)        (I_up - I_down, in charge units),
about 48 mA for 1 microwatt at 10 GHz.
Symbols: m unit magnetization, alpha Gilbert damping, S = Ms V / gamma total spin
angular momentum, g mixing conductance per area (number of channels per area),
lambda spin diffusion length, rho resistivity, theta cone angle.
In the simulations fields are in tesla and time is in units of 1/(gamma * 1 T).
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import solve_ivp

e, hbar, h, kB = c.e, c.hbar, c.h, c.k
muB = c.physical_constants["Bohr magneton"][0]
gamma = 2 * muB / hbar                      # g-factor taken as 2

# ---------- inputs ----------
P = 1e-6                                    # W
f = 10e9                                    # Hz
omega = 2 * np.pi * f
Ms, d_mag, area, alpha0 = 8e5, 10e-9, 1e-6, 0.006
rho, lam, d_met, g_mix = 2e-7, 2e-9, 10e-9, 3e19   # rough heavy-metal values
T = 300.0

# ---------- the bound, in SI and by way of atomic units ----------
I_bound = 2 * e * P / (hbar * omega)
Eh = c.physical_constants["Hartree energy"][0]
t_au = c.physical_constants["atomic unit of time"][0]
I_au = c.physical_constants["atomic unit of current"][0]
bound_au = 2 * (P * t_au / Eh) / (omega * t_au)
assert abs(bound_au * I_au / I_bound - 1) < 1e-7
assert abs(I_bound * 1e3 - 48) < 0.5
quanta_rate = P / (h * f)


# ---------- precession integrated from the equation of motion ----------
def steady_precession(w, B, M, normal, hx, hy, alpha, periods):
    """Drive (hx cos wt, hy sin wt), static field B along z, film normal 0=x or 2=z.
    Returns means of field power, z outflow, sin^2(theta), transverse outflow."""
    def field(t, m):
        b = [hx * np.cos(w * t), hy * np.sin(w * t), B]
        b[normal] = b[normal] - M * m[normal]
        return b

    def cross(a, b):
        return (a[1] * b[2] - a[2] * b[1],
                a[2] * b[0] - a[0] * b[2],
                a[0] * b[1] - a[1] * b[0])

    def rate(t, m):
        mb = cross(m, field(t, m))
        mmb = cross(m, mb)
        return [-(mb[i] + alpha * mmb[i]) / (1 + alpha**2) for i in range(3)]

    period = 2 * np.pi / w
    times = (periods - 1 + np.arange(200) / 200) * period
    sol = solve_ivp(rate, (0, periods * period), [0.0, 0.0, 1.0],
                    method="DOP853", t_eval=times, rtol=1e-9, atol=1e-12)
    assert sol.success
    m = sol.y
    mdot = np.array(rate(times, m))
    out = alpha * np.array(cross(m, mdot))
    power = w * (hx * m[0] * np.sin(w * times) - hy * m[1] * np.cos(w * times))
    return (power.mean(), out[2].mean(), (m[0]**2 + m[1]**2).mean(),
            np.hypot(out[0], out[1]).mean())


w = omega / gamma                           # resonance field scale in tesla
M = c.mu_0 * Ms
B_normal = w + M
alpha_test = 0.05
p_c, j_c, s2_c, trans_c = steady_precession(
    w, B_normal, M, 2, 0.003, 0.003, alpha_test, 110)
ratio_circle = w * j_c / p_c
assert s2_c > 1e-3                          # a real, finite cone
assert abs(ratio_circle - 1) < 1e-5
assert abs(p_c / (alpha_test * w**2 * s2_c) - 1) < 1e-5
assert abs(trans_c / j_c / np.sqrt(1 / s2_c - 1) - 1) < 1e-5

# in-plane magnetized film: elliptical precession
B_plane = -M / 2 + np.sqrt(M**2 / 4 + w**2)
axis_ratio = np.sqrt(B_plane / (B_plane + M))
ellipse_factor = 2 * axis_ratio / (1 + axis_ratio**2)
p_e, j_e, _, _ = steady_precession(w, B_plane, M, 0, 0.0, 1e-4, 0.01, 200)
ratio_ellipse = w * j_e / p_e
assert abs(ratio_ellipse - ellipse_factor) < 2e-3   # small-angle, small-damping formula


# ---------- net quantum count does not depend on thermal population ----------
def driven_oscillator(n_th, size=26, kappa=1.0, F=0.4, detuning=0.2):
    """Steady master equation; returns net rate fed in by drive and net rate lost."""
    a = np.diag(np.sqrt(np.arange(1, size)), 1).astype(complex)
    ad, one = a.conj().T, np.eye(size)
    n = ad @ a
    H = detuning * n + F * (a + ad)
    L = -1j * (np.kron(H, one) - np.kron(one, H.T))
    for op in (np.sqrt(kappa * (n_th + 1)) * a, np.sqrt(kappa * n_th) * ad):
        q = op.conj().T @ op
        L += np.kron(op, op.conj()) - 0.5 * (np.kron(q, one) + np.kron(one, q.T))
    L[0] = one.reshape(-1)                  # replace one row by unit trace
    rhs = np.zeros(size**2, complex)
    rhs[0] = 1
    state = np.linalg.solve(L, rhs).reshape(size, size)
    fed = np.trace(1j * (H @ n - n @ H) @ state).real
    lost = kappa * (np.trace(n @ state).real - n_th)
    return fed, lost


fed_cold, lost_cold = driven_oscillator(0.0)
fed_warm, lost_warm = driven_oscillator(0.5)
assert abs(fed_cold - fed_warm) < 1e-5
assert abs(fed_cold - lost_cold) < 1e-5 and abs(fed_warm - lost_warm) < 1e-5

# ---------- backflow: closed formula against discretized spin diffusion ----------
g_eff = 1 / (1 / g_mix + (e**2 / h) * 2 * rho * lam / np.tanh(d_met / lam))
cells = 600
dx = d_met / cells
link = 1 / (2 * rho * dx)
leak = np.full(cells + 1, dx / (2 * rho * lam**2))
leak[[0, -1]] /= 2
A = np.diag(leak)
for i in range(cells):
    A[i, i] += link
    A[i + 1, i + 1] += link
    A[i, i + 1] -= link
    A[i + 1, i] -= link
G_int = e**2 * g_mix / h
A[0, 0] += G_int
source = np.zeros(cells + 1)
source[0] = G_int                           # unit pumping voltage
accumulation = np.linalg.solve(A, source)
assert abs((1 - accumulation[0]) / (g_eff / g_mix) - 1) < 1e-4

# ---------- what the example's metal receives in the diffusion model (rough) ----------
S = Ms * d_mag * area / gamma
alpha_sp = hbar * g_eff * area / (4 * np.pi * S)
alpha_tot = alpha0 + alpha_sp
share = alpha_sp / alpha_tot
sin2 = P / (S * alpha_tot * omega**2)
theta = np.arcsin(np.sqrt(sin2))
I_real = (2 * e / hbar) * hbar * g_eff / (4 * np.pi) * area * omega * sin2
assert abs(I_real / (share * I_bound) - 1) < 1e-10
assert I_real < I_bound
I_ac = I_real / np.tan(theta)
n_driven = S * 2 * np.sin(theta / 2)**2 / hbar
n_thermal = 1 / np.expm1(hbar * omega / (kB * T))
assert n_driven > 100 * n_thermal

# ---------- output ----------
print("MAIN ESTIMATE")
print(f"absorbed power                      {P*1e6:.3f} microwatt")
print(f"frequency                           {f/1e9:.3f} GHz")
print(f"energy of one quantum               {h*f/e*1e6:.3f} microeV")
print(f"net quanta per second               {quanta_rate:.4e} 1/s")
print(f"equivalent voltage hbar*omega/(2e)  {h*f/(2*e)*1e6:.3f} microvolt")
print(f"bound on direct spin current        {I_bound*1e3:.2f} mA")
print(f"same bound in atomic units          {bound_au:.3f} a.u.")
print(f"with one e per hbar instead         {I_bound*5e2:.2f} mA")
print("TESTS")
print(f"circle: omega*J/P simulated         {ratio_circle:.7f}")
print(f"circle: cone angle in simulation    {np.degrees(np.arcsin(np.sqrt(s2_c))):.2f} degrees")
print(f"ellipse: omega*J/P simulated        {ratio_ellipse:.4f}")
print(f"ellipse: omega*J/P formula          {ellipse_factor:.4f}")
print(f"oscillator net rate, occupation 0   {fed_cold:.6f} (damping rate = 1)")
print(f"oscillator net rate, occupation 0.5 {fed_warm:.6f} (damping rate = 1)")
print(f"backflow factor, discretized        {1-accumulation[0]:.5f}")
print(f"backflow factor, formula            {g_eff/g_mix:.5f}")
print("EXAMPLE INPUTS (round or rough)")
print(f"film area                           {area*1e6:.2f} mm^2")
print(f"magnet thickness                    {d_mag*1e9:.1f} nm")
print(f"magnetization times mu_0            {M:.3f} T")
print(f"bulk damping alpha_0                {alpha0:.4f}")
print(f"osmium thickness                    {d_met*1e9:.1f} nm")
print(f"osmium film resistivity             {rho*1e8:.1f} microohm cm")
print(f"osmium spin diffusion length        {lam*1e9:.1f} nm")
print(f"mixing conductance g                {g_mix*1e-18:.1f} 1/nm^2")
print(f"temperature                         {T:.0f} K")
print("EXAMPLE RESULTS")
print(f"applied field, normal to film       {B_normal:.3f} T")
print(f"effective conductance g_eff         {g_eff*1e-18:.2f} 1/nm^2")
print(f"pumping damping alpha_sp            {alpha_sp:.5f}")
print(f"share of angular momentum to metal  {share:.3f}")
print(f"direct spin current to metal        {I_real*1e3:.2f} mA")
print(f"cone angle                          {np.degrees(theta):.4f} degrees")
print(f"alternating spin current amplitude  {I_ac:.2f} A")
print(f"in-plane film: applied field        {B_plane:.4f} T")
print(f"in-plane film: ellipse axis ratio   {axis_ratio:.3f}")
print(f"in-plane film: reduced limit        {I_bound*ellipse_factor*1e3:.2f} mA")
print(f"driven quanta in the magnet         {n_driven:.3e}")
print(f"thermal quanta in the same mode     {n_thermal:.1f}")
print("every check passed")
```

Printed output:

```
MAIN ESTIMATE
absorbed power                      1.000 microwatt
frequency                           10.000 GHz
energy of one quantum               41.357 microeV
net quanta per second               1.5092e+17 1/s
equivalent voltage hbar*omega/(2e)  20.678 microvolt
bound on direct spin current        48.36 mA
same bound in atomic units          7.301 a.u.
with one e per hbar instead         24.18 mA
TESTS
circle: omega*J/P simulated         1.0000000
circle: cone angle in simulation    8.30 degrees
ellipse: omega*J/P simulated        0.5793
ellipse: omega*J/P formula          0.5793
oscillator net rate, occupation 0   0.551724 (damping rate = 1)
oscillator net rate, occupation 0.5 0.551724 (damping rate = 1)
backflow factor, discretized        0.51818
backflow factor, formula            0.51817
EXAMPLE INPUTS (round or rough)
film area                           1.00 mm^2
magnet thickness                    10.0 nm
magnetization times mu_0            1.005 T
bulk damping alpha_0                0.0060
osmium thickness                    10.0 nm
osmium film resistivity             20.0 microohm cm
osmium spin diffusion length        2.0 nm
mixing conductance g                30.0 1/nm^2
temperature                         300 K
EXAMPLE RESULTS
applied field, normal to film       1.363 T
effective conductance g_eff         15.55 1/nm^2
pumping damping alpha_sp            0.00287
share of angular momentum to metal  0.323
direct spin current to metal        15.64 mA
cone angle                          0.0454 degrees
alternating spin current amplitude  19.74 A
in-plane film: applied field        0.1140 T
in-plane film: ellipse axis ratio   0.319
in-plane film: reduced limit        28.01 mA
driven quanta in the magnet         1.354e+08
thermal quanta in the same mode     624.6
every check passed
```
